# Why does a selective 2π pulse invert the coherence of a connected transition?

**Question**

Take three levels $r$, $s$, $t$ of a spin system and a pulse that drives the transition $r$–$s$ alone. The single-transition operators of that pair obey the commutation rules of a spin 1/2, so I would expect a rotation by $2\pi$ to restore every observable: the state vector changes sign, but that sign should cancel in the density operator. Yet the rule for a coherence on the connected transition $s$–$t$ contains half the flip angle, so that a $2\pi$ pulse inverts it.

How does the half angle follow from the operator algebra, and why does the sign not cancel? How would it show up in ENDOR on a phosphorus donor in silicon, where the pulse acts on a nuclear transition and the signal is an electron spin echo?

**Answer**

A $2\pi$ pulse on $r$–$s$ multiplies $|r\rangle$ and $|s\rangle$ by $-1$ and leaves $|t\rangle$ unchanged. The sign is therefore a relative sign between $|s\rangle$ and $|t\rangle$, and a coherence between these two states records it. The derivation below goes from the commutators to the rotation rule, and from there to the echo.

### 1. Premises and conventions

- The static Hamiltonian $H_0$ has orthonormal eigenstates $|a\rangle$ with energies $\varepsilon_a$, and $\omega_{ab}=(\varepsilon_a-\varepsilon_b)/\hbar$. The levels $r$, $s$, $t$ are distinct.
- The evolution is unitary, $\rho\to U\rho\,U^\dagger$, with no relaxation. It is described in the interaction picture of $H_0$. Time is written $T$, since $t$ labels a level.
- Pulses are rectangular, resonant and selective, in the sense specified in section 3.

Write $E_{ab}=|a\rangle\langle b|$. The single-transition operators of a pair $r$, $s$ are

$$I_x^{rs}=\tfrac12(E_{rs}+E_{sr}),\qquad I_y^{rs}=-\tfrac i2(E_{rs}-E_{sr}),\qquad I_z^{rs}=\tfrac12(E_{rr}-E_{ss}),\tag{1}$$

and likewise for any other pair. The order of the labels matters: exchanging them leaves $I_x$ unchanged and reverses $I_y$ and $I_z$. Two transitions are called connected when they share one level.

### 2. The commutators

Orthonormality gives $E_{ab}E_{cd}=\delta_{bc}E_{ad}$, and hence

$$[E_{ab},E_{cd}]=\delta_{bc}E_{ad}-\delta_{da}E_{cb}.\tag{2}$$

**Within one transition.** Equation (2) gives $[E_{rs},E_{sr}]=E_{rr}-E_{ss}=2I_z^{rs}$. The two cross terms in the commutator of $I_x^{rs}$ and $I_y^{rs}$ are equal, so

$$[I_x^{rs},I_y^{rs}]=-\tfrac i4\big(-[E_{rs},E_{sr}]+[E_{sr},E_{rs}]\big)=iI_z^{rs}.$$

Equation (2) also gives $[I_z^{rs},E_{rs}]=E_{rs}$ and $[I_z^{rs},E_{sr}]=-E_{sr}$. Taking the sum and the difference of these two relations completes the set:

$$[I_x^{rs},I_y^{rs}]=iI_z^{rs},\qquad [I_y^{rs},I_z^{rs}]=iI_x^{rs},\qquad [I_z^{rs},I_x^{rs}]=iI_y^{rs}.\tag{3}$$

These are the angular momentum commutation rules. On the subspace spanned by $|r\rangle$ and $|s\rangle$ the three operators are half the Pauli matrices, and on every other level they give zero.

**Between connected transitions.** Of the four terms in $[E_{rs}+E_{sr},\,E_{st}+E_{ts}]$, two vanish by (2). The others are $[E_{rs},E_{st}]=E_{rt}$ and $[E_{sr},E_{ts}]=-E_{tr}$. Therefore

$$[I_x^{rs},I_x^{st}]=\tfrac14(E_{rt}-E_{tr})=\tfrac i2\,I_y^{rt}.\tag{4}$$

We also need the commutator of $I_x^{rs}$ with this new operator. The nonvanishing terms are now $[E_{sr},E_{rt}]=E_{st}$ and $[E_{rs},E_{tr}]=-E_{ts}$, so

$$[I_x^{rs},I_y^{rt}]=-\tfrac i4(E_{st}+E_{ts})=-\tfrac i2\,I_x^{st}.\tag{5}$$

Commutation with $I_x^{rs}$ thus maps the pair $I_x^{st}$, $I_y^{rt}$ into itself, with coefficients of magnitude $1/2$ where (3) has magnitude 1.

### 3. The selective pulse

Let the drive in the laboratory frame be

$$H_1=2\hbar\omega_1\cos(\omega_{rs}T+\varphi)\,G,$$

where $G$ is Hermitian. Its scale and the phases of the states are chosen so that $G_{rs}=1/2$. In the interaction picture each $E_{ab}$ acquires the factor $e^{i\omega_{ab}T}$, and the $r$–$s$ part of the drive becomes

$$\tfrac12\hbar\omega_1\left[e^{-i\varphi}+e^{i(2\omega_{rs}T+\varphi)}\right]E_{rs}+\text{h.c.}$$

Every other element $G_{ab}$ yields terms oscillating at $\omega_{ab}\pm\omega_{rs}$. Calling the pulse selective means that we drop all oscillating terms. This is the rotating-wave approximation, with the conditions

$$\omega_1\ll|\omega_{rs}|,\qquad \omega_1|G_{ab}|\ll\big|\,|\omega_{ab}|-|\omega_{rs}|\,\big|$$

for all elements other than $G_{rs}$ and $G_{sr}$. By (1), what remains is $\hbar\omega_1(I_x^{rs}\cos\varphi+I_y^{rs}\sin\varphi)$. The phase $\varphi=0$ gives an $x$ pulse and $\varphi=\pi/2$ a $y$ pulse. An $x$ pulse of length $T_p$ has the propagator

$$U(\theta)=\exp(-i\theta I_x^{rs}),\qquad \theta=\omega_1T_p.\tag{6}$$

### 4. Full angle and half angle

Since $U$ commutes with $I_x^{rs}$, any fixed operator $Q$ obeys

$$\frac{d}{d\theta}\big(UQU^\dagger\big)=-i\,U\,[I_x^{rs},Q]\,U^\dagger .$$

For the driven transition, (3) shows that the derivative of the transformed $I_z^{rs}$ is minus the transformed $I_y^{rs}$, and the derivative of the transformed $I_y^{rs}$ is the transformed $I_z^{rs}$. The solution that starts from $I_z^{rs}$ is

$$U I_z^{rs}U^\dagger=I_z^{rs}\cos\theta-I_y^{rs}\sin\theta.\tag{7}$$

So $\theta$ is the flip angle of the driven transition, and its population difference nutates with period $2\pi$.

For the connected transition, define $X(\theta)=UI_x^{st}U^\dagger$ and $Y(\theta)=UI_y^{rt}U^\dagger$. Equations (4) and (5) give

$$\frac{dX}{d\theta}=\tfrac12Y,\qquad \frac{dY}{d\theta}=-\tfrac12X .$$

Differentiating the first equation once more gives $X''=-X/4$, with the initial values $X(0)=I_x^{st}$ and $X'(0)=\tfrac12I_y^{rt}$. This linear equation has the unique solution

$$\boxed{\,U I_x^{st}U^\dagger=I_x^{st}\cos\frac\theta2+I_y^{rt}\sin\frac\theta2\,}\tag{8}$$

At $\theta=\pi$ the coherence has moved entirely from $s$–$t$ to $r$–$t$. At $\theta=2\pi$ it is back on $s$–$t$, as $-I_x^{st}$. Because $I_x^{st}$ and $I_y^{rt}$ are linearly independent, a return to $+I_x^{st}$ requires $\cos(\theta/2)=1$. The smallest positive angle that satisfies this is $4\pi$, which is therefore the period.

### 5. Why the sign does not cancel

Let $P=E_{rr}+E_{ss}$ be the projector onto the driven pair. From (1), $(2I_x^{rs})^2=P$ and $PI_x^{rs}=I_x^{rs}$. In the exponential series of (6), each positive even power of $2I_x^{rs}$ is therefore $P$, and each odd power is $2I_x^{rs}$. Summing the even and odd terms separately gives

$$U(\theta)=(1-P)+P\cos\frac\theta2-2iI_x^{rs}\sin\frac\theta2.\tag{9}$$

In particular,

$$U|s\rangle=\cos\frac\theta2\,|s\rangle-i\sin\frac\theta2\,|r\rangle,\qquad U|t\rangle=|t\rangle .$$

The pair $|r\rangle$, $|s\rangle$ transforms as a spinor. In an operator such as $|r\rangle\langle s|$ both the ket and the bra are rotated, and products of two half-angle factors combine into constants and functions of the full angle. In $|s\rangle\langle t|$ the bra is unchanged, so a single half-angle factor survives:

$$UE_{st}U^\dagger=E_{st}\cos\frac\theta2-iE_{rt}\sin\frac\theta2 .$$

The Hermitian part of this equation is (8) again.

Setting $\theta=2\pi$ and $\theta=4\pi$ in (9) gives

$$U(2\pi)=1-2P,\qquad U(4\pi)=1.\tag{10}$$

If the system has just the two levels $r$ and $s$, then $P=1$ and $U(2\pi)=-1$. This cancels in $U\rho\,U^\dagger$, as you expected. With a third level, $U(2\pi)$ is no longer a multiple of the identity. It multiplies $\rho_{ab}$ by $\sigma_a\sigma_b$, where $\sigma=-1$ for $r$ and $s$ and $\sigma=+1$ for all other levels. All populations and the $r$–$s$ coherence are restored, while each coherence with one index inside the driven pair and one outside changes sign.

### 6. Reading the sign on the electron echo

As a model of the Si:P donor, assume an electron spin $S=1/2$ coupled to a nuclear spin $J=1/2$, with the high-field Hamiltonian

$$H_0/\hbar=\omega_eS_z-\omega_nJ_z+AS_zJ_z,\qquad \omega_e\gg A>2\omega_n>0 .$$

Label the states $|m_S,m_J\rangle$ as

$$|r\rangle=|{-\tfrac12},{-\tfrac12}\rangle,\quad |s\rangle=|{-\tfrac12},{+\tfrac12}\rangle,\quad |t\rangle=|{+\tfrac12},{+\tfrac12}\rangle,\quad |u\rangle=|{+\tfrac12},{-\tfrac12}\rangle .$$

The energies $\hbar(\omega_em_S-\omega_nm_J+Am_Sm_J)$ give two nuclear and two electron transition frequencies:

$$\omega_{rs}=\tfrac A2+\omega_n,\quad \omega_{tu}=\tfrac A2-\omega_n,\quad \omega_{ts}=\omega_e+\tfrac A2,\quad \omega_{ur}=\omega_e-\tfrac A2.\tag{11}$$

The radio-frequency pulse, with $G=J_x$, drives the ENDOR transition $r$–$s$. The other nuclear line lies $2\omega_n$ away, so selectivity requires $\omega_1\ll2\omega_n$. Microwave pulses, with $G=S_x$ and nutation frequency $\omega_{\rm mw}\ll A$, drive the connected electron transition $s$–$t$.

Give each donor an additional static offset $\hbar\Omega S_z$, with $\Omega$ varying across the ensemble. We take $|\Omega|\ll\omega_{\rm mw}$ and treat the microwave pulses as instantaneous. The sequence is a microwave $(\pi/2)_y$ pulse, a delay $\tau$ that contains the radio-frequency pulse, a microwave $\pi_x$ pulse, and a second delay. The signal is the complex amplitude on the $s$–$t$ line,

$$M=\mathrm{Tr}\big[\rho\,(I_x^{st}+iI_y^{st})\big]=\mathrm{Tr}(\rho E_{st})=\rho_{ts}.$$

**Step 1: creating the coherence.** Start from a diagonal state with populations $p_a$ that do not depend on $\Omega$, and let $\Delta p=p_s-p_t\neq0$. Then

$$\rho_0=D+\Delta p\,I_z^{st},\qquad D=p_rE_{rr}+p_uE_{uu}+\tfrac12(p_s+p_t)(E_{ss}+E_{tt}).$$

The operator $D$ is proportional to the identity on the pair $s$, $t$, so the first pulse leaves it unchanged. By (3) applied to that pair, the pulse turns $I_z^{st}$ into $I_x^{st}$, giving $\rho=D+\Delta p\,I_x^{st}$.

**Step 2: the first delay.** The states $r$ and $s$ have the same $m_S$, so $S_z$ commutes with $I_x^{rs}$. The propagator of the delay therefore factorises as $e^{-i\Omega\tau S_z}U(\theta)$, wherever the pulse lies within it. The operator $UDU^\dagger$ has no $s$–$t$ element, because $U$ does not mix $t$ with the driven pair. Equation (8) supplies the factor $\cos(\theta/2)$, and the offset multiplies $E_{st}$ by $e^{i\Omega\tau}$:

$$\rho_{st}=\tfrac12\Delta p\,\cos\frac\theta2\;e^{i\Omega\tau}.$$

**Step 3: refocusing.** Equation (9), written for the pair $s$, $t$ with angle $\pi$, gives a propagator $V$ with $V|s\rangle=-i|t\rangle$ and $V|t\rangle=-i|s\rangle$. Hence $(V\rho V^\dagger)_{ts}=(-i)(i)\rho_{st}=\rho_{st}$. The new $\rho_{ts}$ equals the old $\rho_{st}$, and the $r$–$t$ coherence in (8) does not enter it.

**Step 4: the echo.** During a further time $T'$ the element $\rho_{ts}$ acquires the factor $e^{-i\Omega T'}$, so

$$M(T')=\tfrac12\Delta p\,\cos\frac\theta2\;e^{-i\Omega(T'-\tau)}.$$

At $T'=\tau$ the offset drops out for every donor, and the echo forms. Dividing by the echo $M_0=\Delta p/2$ obtained without the radio-frequency pulse gives

$$\boxed{\,\frac{M(\tau)}{M_0}=\cos\frac{\omega_1T_p}{2}\,}\qquad(T_p\le\tau).\tag{12}$$

The echo keeps its phase for $0\le\theta<\pi$, vanishes at $\theta=\pi$, and is shifted in phase by $\pi$ for $\pi<\theta<3\pi$. For comparison, the state after step 1 has no $r$–$s$ coherence, so by (7) the same pulse multiplies the population difference $\rho_{rr}-\rho_{ss}$ by $\cos\theta$.

### 7. Numerical illustration

Take a field $B_0$ of 0.35 T and a delay $\tau$ of 100 µs. The following round values are assumed, so the results belong to the model donor and are not measured properties of Si:P:

- electron $g$ factor 2, with $\omega_e=g\mu_BB_0/\hbar$;
- nuclear gyromagnetic ratio $\gamma_n/2\pi$ = 17 MHz/T, with $\omega_n=\gamma_nB_0$;
- hyperfine coupling $A/2\pi$ = 120 MHz;
- nutation frequencies $\omega_1/2\pi$ = 25 kHz and $\omega_{\rm mw}/2\pi$ = 4 MHz;
- offsets $|\Omega|/2\pi$ of up to 0.1 MHz.

By (11), the echo is observed at 9.857 GHz and the ENDOR pulse is applied at 65.95 MHz. The other nuclear line lies at 54.05 MHz, a separation of 476 times the radio-frequency nutation frequency. The ratio $A/\omega_{\rm mw}$ is 30, and $\omega_{\rm mw}$ is 40 times the largest offset. Equations (7) and (12) give:

| $T_p$ (µs) | $\theta/\pi$ | Factor on the $r$–$s$ population difference | Echo $M(\tau)/M_0$ |
|---|---|---|---|
| 0 | 0 | 1 | 1 |
| 8.0 | 0.4 | 0.309 | 0.809 |
| 16.0 | 0.8 | -0.809 | 0.309 |
| 40.0 | 2.0 | 1.000 | -1.000 |
| 48.0 | 2.4 | 0.309 | -0.809 |
| 56.0 | 2.8 | -0.809 | -0.309 |
| 80.0 | 4.0 | 1.000 | 1.000 |

Pulses that differ in length by $2\pi/\omega_1$ = 40 µs leave the same populations and give opposite echoes. A pulse of 40 µs restores every population and inverts the echo at full amplitude. The echo regains its original sign and amplitude after the $4\pi$ pulse of 80 µs, which fits within the delay $\tau$.